Dear colleague,

In the model of this letter, two thick alloy films exchange solute by diffusion, with local equilibrium at the boundary between them, and this boundary moves as $\xi=k\sqrt t$. The sign of $k$ is set by a contest between two diffusion fluxes. Below I derive the equation for $k$ twice, by methods that share neither the way the profiles are found nor the way solute is counted.

## The couple and the result

Take a model wiring stack: a thick metal film $\alpha$ joined to a thick metal film $\beta$, both solid solutions of the same two metals A and B. The joint lies at $x=0$ when $t=0$, with $\alpha$ on the left and $\beta$ on the right. Let $c$ be the number of B atoms per volume, and count fluxes as positive towards $+x$, so that $J=-D\,\partial c/\partial x$.

The premises common to both routes are these.

- The films are semi-infinite and start uniform, with concentrations $c_\alpha^0$ and $c_\beta^0$.
- The interdiffusion coefficients $D_\alpha$ and $D_\beta$ are positive constants.
- The boundary is planar, and local equilibrium holds its two sides at constant concentrations $c_\alpha^*$ and $c_\beta^*$.
- Every atom takes up the same volume in both phases, so nothing swells and $x$ is measured in the frame of the far ends.
- The concentrations are ordered as $c_\alpha^0\ge c_\alpha^*>c_\beta^*\ge c_\beta^0$.

The result is

$$
\frac{(c_\alpha^*-c_\beta^*)\,k}{2}
=\sqrt{\frac{D_\alpha}{\pi}}\,(c_\alpha^0-c_\alpha^*)\,
\frac{e^{-k^2/4D_\alpha}}{1+\operatorname{erf}\!\big(k/2\sqrt{D_\alpha}\big)}
-\sqrt{\frac{D_\beta}{\pi}}\,(c_\beta^*-c_\beta^0)\,
\frac{e^{-k^2/4D_\beta}}{\operatorname{erfc}\!\big(k/2\sqrt{D_\beta}\big)} .
\tag{1}
$$

A positive $k$ means that $\alpha$ grows into $\beta$.

## First derivation: similarity and the flux balance at the boundary

The initial and boundary data contain no length. I therefore look for profiles that depend on $\eta=x/\sqrt t$ alone, $c(x,t)=f(\eta)$, with the boundary at the fixed value $\eta=k$. Then

$$
\frac{\partial c}{\partial t}=-\frac{\eta}{2t}f',\qquad
\frac{\partial^2 c}{\partial x^2}=\frac{1}{t}f'' ,
$$

and the diffusion equation becomes $Df''=-\tfrac12\eta f'$. One integration gives $f'=C\,e^{-\eta^2/4D}$.

In $\alpha$, integrate from $-\infty$, where $f=c_\alpha^0$:

$$
f_\alpha(\eta)=c_\alpha^0+C_\alpha\sqrt{\pi D_\alpha}\,
\Big[1+\operatorname{erf}\frac{\eta}{2\sqrt{D_\alpha}}\Big].
$$

The condition $f_\alpha(k)=c_\alpha^*$ fixes

$$
C_\alpha=-\frac{c_\alpha^0-c_\alpha^*}{\sqrt{\pi D_\alpha}\,\big[1+\operatorname{erf}(k/2\sqrt{D_\alpha})\big]} .
$$

In $\beta$, integrate back from $+\infty$, where $f=c_\beta^0$:

$$
f_\beta(\eta)=c_\beta^0-C_\beta\sqrt{\pi D_\beta}\,\operatorname{erfc}\frac{\eta}{2\sqrt{D_\beta}},
\qquad
C_\beta=-\frac{c_\beta^*-c_\beta^0}{\sqrt{\pi D_\beta}\,\operatorname{erfc}(k/2\sqrt{D_\beta})} .
$$

The flux is $J=-Df'/\sqrt t$. On the two sides of the boundary it equals

$$
J_\alpha=\sqrt{\frac{D_\alpha}{\pi t}}\,
\frac{(c_\alpha^0-c_\alpha^*)\,e^{-k^2/4D_\alpha}}{1+\operatorname{erf}(k/2\sqrt{D_\alpha})},
\qquad
J_\beta=\sqrt{\frac{D_\beta}{\pi t}}\,
\frac{(c_\beta^*-c_\beta^0)\,e^{-k^2/4D_\beta}}{\operatorname{erfc}(k/2\sqrt{D_\beta})} .
$$

Now let the boundary advance by $d\xi$ in a time $dt$. A slab of thickness $d\xi$ changes from $c_\beta^*$ to $c_\alpha^*$ and needs $(c_\alpha^*-c_\beta^*)\,d\xi$ atoms of B per area. The flux $J_\alpha$ brings B in and $J_\beta$ takes it away, so

$$
(c_\alpha^*-c_\beta^*)\,\frac{d\xi}{dt}=J_\alpha-J_\beta .
\tag{2}
$$

With $d\xi/dt=k/2\sqrt t$, the factor $1/\sqrt t$ cancels and equation (1) follows.

## Second derivation: fictitious sources and a total count of solute

This route uses no flux at the boundary. It builds each profile by superposition in an infinite bar, and then counts all the B atoms in the couple.

In an infinite bar with constant $D$, an initial distribution spreads by the Gaussian kernel. A unit step that fills $x'>0$ at $t=0$ becomes

$$
\int_0^\infty \frac{e^{-(x-x')^2/4Dt}}{\sqrt{4\pi Dt}}\,dx'
=\frac12\Big[1+\operatorname{erf}\frac{x}{2\sqrt{Dt}}\Big].
$$

For $\alpha$, imagine a bar of diffusivity $D_\alpha$ with the true concentration $c_\alpha^0$ on the left and a fictitious value $P$ on the right. For $\beta$, imagine a bar of diffusivity $D_\beta$ with a fictitious value $Q$ on the left and the true $c_\beta^0$ on the right. Superposition gives

$$
c_\alpha=c_\alpha^0+\frac{P-c_\alpha^0}{2}\Big[1+\operatorname{erf}\frac{x}{2\sqrt{D_\alpha t}}\Big],
\qquad
c_\beta=c_\beta^0+\frac{Q-c_\beta^0}{2}\operatorname{erfc}\frac{x}{2\sqrt{D_\beta t}} .
$$

Both expressions are constant along any curve $x=k\sqrt t$. Such a curve can therefore serve as the boundary: keep the first profile to its left and the second to its right. The prescribed boundary values require

$$
P-c_\alpha^0=\frac{2(c_\alpha^*-c_\alpha^0)}{1+\operatorname{erf}(k/2\sqrt{D_\alpha})},
\qquad
Q-c_\beta^0=\frac{2(c_\beta^*-c_\beta^0)}{\operatorname{erfc}(k/2\sqrt{D_\beta})} .
$$

$P$ and $Q$ are mathematical parameters and need not be possible concentrations.

To count the solute, I need two integrals, both obtained by parts:

$$
\int_{-\infty}^{u}(1+\operatorname{erf}s)\,ds=u(1+\operatorname{erf}u)+\frac{e^{-u^2}}{\sqrt\pi},
\qquad
\int_{w}^{\infty}\operatorname{erfc}s\,ds=\frac{e^{-w^2}}{\sqrt\pi}-w\operatorname{erfc}w .
$$

With $u=k/2\sqrt{D_\alpha}$ and $w=k/2\sqrt{D_\beta}$, the excesses over the far concentrations are

$$
N_\alpha=\int_{-\infty}^{\xi}(c_\alpha-c_\alpha^0)\,dx
=(c_\alpha^*-c_\alpha^0)\Big[k\sqrt t+2\sqrt{\frac{D_\alpha t}{\pi}}\,\frac{e^{-u^2}}{1+\operatorname{erf}u}\Big],
$$

$$
N_\beta=\int_{\xi}^{\infty}(c_\beta-c_\beta^0)\,dx
=(c_\beta^*-c_\beta^0)\Big[2\sqrt{\frac{D_\beta t}{\pi}}\,\frac{e^{-w^2}}{\operatorname{erfc}w}-k\sqrt t\Big].
$$

The reference level changes at $\xi$, whereas the initial concentration changed at $0$. The difference contributes $(c_\alpha^0-c_\beta^0)\,\xi$, for either sign of $\xi$. No B enters or leaves the couple, hence

$$
N_\alpha+N_\beta+(c_\alpha^0-c_\beta^0)\,k\sqrt t=0 .
\tag{3}
$$

The terms in $k\sqrt t$ add up to $(c_\alpha^*-c_\beta^*)\,k\sqrt t$. Moving the others to the right and dividing by $2\sqrt t$ gives equation (1) again.

## What each route assumes

**The first route** assumes a similarity profile and a local balance, equation (2), at a sharp boundary that stores no solute of its own. Constant diffusivities enter when the ordinary differential equation is integrated. If $D$ depended on $c$, the same substitution would still give an ordinary differential equation, $(Df')'=-\tfrac12\eta f'$, but the error functions would no longer follow from it.

**The second route** assumes linearity from the start, because it superposes solutions; this is where constant diffusivities enter. It also assumes that no solute passes the far ends and that the boundary stores none. It needs the whole profile, whereas the first needs the slopes at the boundary.

The two balances agree. Differentiate equation (3) in time and replace $\partial c/\partial t$ by $-\partial J/\partial x$. The far fluxes vanish, and equation (2) remains.

## One root, and which way it points

Define $g(z)=e^{-z^2}/(1+\operatorname{erf}z)$. The two fractions in equation (1) are $g(k/2\sqrt{D_\alpha})$ and $g(-k/2\sqrt{D_\beta})$. Differentiation gives

$$
g'(z)=-2g(z)\Big[z+\frac{g(z)}{\sqrt\pi}\Big].
$$

This is negative for $z\ge0$. For $z=-v<0$, use

$$
\operatorname{erfc}v=\frac{2}{\sqrt\pi}\int_v^\infty e^{-s^2}ds<\frac{2}{\sqrt\pi}\int_v^\infty \frac{s}{v}\,e^{-s^2}ds=\frac{e^{-v^2}}{\sqrt\pi\,v},
$$

which means $g(-v)>\sqrt\pi\,v$, so $g'$ is negative there too. With the stated order of concentrations, the left side of (1) minus the right side therefore rises strictly with $k$. It runs from $-\infty$ to $+\infty$, so there is one root.

At $k=0$ both fractions equal 1. The boundary is thus stationary precisely when

$$
\sqrt{D_\alpha}\,(c_\alpha^0-c_\alpha^*)=\sqrt{D_\beta}\,(c_\beta^*-c_\beta^0).
\tag{4}
$$

If the left side is larger, $\alpha$ grows; if it is smaller, $\alpha$ shrinks. The weights are square roots because each flux is $D$ times a concentration difference divided by a length $\sqrt{\pi Dt}$.

## Numbers for the model stack

All material parameters here are assumed: $D_\alpha=$ 40 nm²/s, $D_\beta=$ 10 nm²/s, $c_\alpha^*=$ 3.4 × 10²² cm⁻³, $c_\beta^*=$ 1.2 × 10²² cm⁻³ and $c_\beta^0=$ 4 × 10²¹ cm⁻³. The anneal lasts 3600 s. For the root search, put $u=k/2\sqrt{D_\alpha}$ and $r=\sqrt{D_\beta/D_\alpha}$, and divide (1) by $(c_\alpha^*-c_\beta^*)\sqrt{D_\alpha/\pi}$:

$$
\sqrt\pi\,u=\frac{c_\alpha^0-c_\alpha^*}{c_\alpha^*-c_\beta^*}\,\frac{e^{-u^2}}{1+\operatorname{erf}u}
-r\,\frac{c_\beta^*-c_\beta^0}{c_\alpha^*-c_\beta^*}\,\frac{e^{-u^2/r^2}}{\operatorname{erfc}(u/r)} .
$$

Three assumed choices of the starting $\alpha$ film, the middle one taken from equation (4), give:

| $c_\alpha^0$ (cm⁻³) | $k$ (nm s$^{-1/2}$) | $\xi$ after the anneal (nm) |
|---|---|---|
| 4 × 10²² | 0.461 | 27.7 |
| 3.80 × 10²² | 0 | 0 |
| 3.6 × 10²² | −0.505 | −30.3 |

Suppose each film is 3000 nm thick, again an assumed value. In the first couple, the semi-infinite profile at the outer face of $\alpha$ differs from $c_\alpha^0$ by a fraction 2.2 × 10⁻⁸ of $c_\alpha^0-c_\alpha^*$.

The middle couple deserves care when you read a micrograph. Its boundary stands still, yet the flux through it is $\sqrt{D_\alpha/\pi t}\,(c_\alpha^0-c_\alpha^*)$. Integrated over the anneal, 1.71 × 10¹⁷ B atoms per cm² have crossed from $\alpha$ to $\beta$. A boundary that has not moved is therefore no proof that the films have not mixed; the concentration profiles on its two sides will tell you.